# Gragg–Harrod Rotations: Rebuilding a Jacobi Matrix from Nodes and Weights: a program that tests the result

```python
"""Gragg-Harrod reconstruction of a Jacobi matrix from nodes and weights.

Result under test: a node (lambda, w) is added to a known chain by plane
rotations whose square-root-free form is the rational recurrence in add_node.
alpha[k]: diagonal entries (site energies, eV)
beta[0]: total weight (eV^2); beta[k], k>0: squared off-diagonals (eV^2)
gam, sig: squared cosine and sine of a rotation
t: diagonal entry of the travelling node minus lambda
pi2: squared coupling of the travelling node, divided by gam
Independent roads: Stieltjes sums in exact or high-precision arithmetic,
dense rotated matrices, and diagonalization of the finished chain.
"""
from fractions import Fraction as F
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal


def add_node(alpha, beta, node, weight, trace=None):
    gam, sig, t, pi2 = 1, 0, 0, weight
    new_alpha, new_beta = [], []
    for a, b2 in zip(alpha, beta):
        rho = b2 + pi2
        new_beta.append(gam * rho)
        sig_old = sig
        gam, sig = b2 / rho, pi2 / rho
        t_new = sig * (a - node) - gam * t
        new_alpha.append(a + t - t_new)
        pi2 = t_new * t_new / sig if sig > 0 else sig_old * b2
        t = t_new
        if trace is not None:
            trace.append((rho, gam, sig, t, pi2))
    new_alpha.append(node + t)
    new_beta.append(gam * pi2)
    return new_alpha, new_beta


def gragg_harrod(nodes, weights):
    alpha, beta = [nodes[0]], [weights[0]]
    for node, weight in zip(nodes[1:], weights[1:]):
        alpha, beta = add_node(alpha, beta, node, weight)
    return alpha, beta


def stieltjes(nodes, weights):
    """Monic orthogonal polynomials from their defining discrete sums."""
    previous, current = [0] * len(nodes), [1] * len(nodes)
    norm_old = None
    alpha, beta = [], []
    for _ in nodes:
        norm = sum(w * p * p for w, p in zip(weights, current))
        a = sum(w * x * p * p for w, x, p in zip(weights, nodes, current)) / norm
        b2 = norm if norm_old is None else norm / norm_old
        alpha.append(a)
        beta.append(b2)
        following = [(x - a) * p - b2 * q
                     for x, p, q in zip(nodes, current, previous)]
        previous, current, norm_old = current, following, norm
    return alpha, beta


def orthonormal_stieltjes(nodes, weights, reorthogonalize):
    """Normalized form; columns of basis are sqrt(w) times polynomial values."""
    size = len(nodes)
    basis = np.zeros((size, size))
    alpha, beta = np.zeros(size), np.zeros(size)
    beta[0] = weights.sum()
    basis[:, 0] = np.sqrt(weights / beta[0])
    for k in range(size):
        v = nodes * basis[:, k]
        alpha[k] = basis[:, k] @ v
        if k == size - 1:
            break
        v = v - alpha[k] * basis[:, k]
        if k > 0:
            v = v - np.sqrt(beta[k]) * basis[:, k - 1]
        if reorthogonalize:
            for _ in range(2):
                v = v - basis[:, :k + 1] @ (basis[:, :k + 1].T @ v)
        beta[k + 1] = v @ v
        basis[:, k + 1] = v / np.sqrt(beta[k + 1])
    defect = np.abs(basis.T @ basis - np.eye(size)).max()
    return alpha, beta, defect


def dense_update(alpha, beta, node, weight, record=None):
    """Same update by explicit rotations of the full bordered matrix."""
    n = len(alpha)
    x = n + 1
    m = np.zeros((n + 2, n + 2))
    m[np.arange(1, n + 1), np.arange(1, n + 1)] = alpha
    for k in range(n):
        m[k, k + 1] = m[k + 1, k] = np.sqrt(beta[k])
    m[x, x] = node
    m[0, x] = m[x, 0] = np.sqrt(weight)
    for k in range(1, n + 1):
        r = np.hypot(m[k - 1, k], m[k - 1, x])
        c, s = m[k - 1, k] / r, m[k - 1, x] / r
        g = np.array([[c, s], [-s, c]])
        m[[k, x], :] = g @ m[[k, x], :]
        m[:, [k, x]] = m[:, [k, x]] @ g.T
        if record is not None:
            ahead = m[x, k + 1] if k < n else None
            record.append((c, s, m[x, x] - node, m[k, x], ahead))
    if record is not None:
        assert np.abs(np.triu(m, 2)).max() < 1e-13
    return np.diag(m)[1:].copy(), np.diag(m, 1) ** 2


# Exact rational arithmetic: recurrence against the defining sums.
exact_nodes = [F(3, 2), F(-2), F(1, 3), F(5), F(-1, 7), F(4, 5), F(-3)]
exact_weights = [F(1), F(2, 3), F(5), F(1, 9), F(3, 4), F(2), F(7, 5)]
assert gragg_harrod(exact_nodes, exact_weights) == stieltjes(
    exact_nodes, exact_weights)

# In exact arithmetic a repeated node must decouple and merge its weight with
# the old one; in floating point it may fail to decouple.
rep_alpha, rep_beta = gragg_harrod(exact_nodes + [exact_nodes[2]],
                                   exact_weights + [F(2)])
merged = list(exact_weights)
merged[2] += 2
merged_alpha, merged_beta = stieltjes(exact_nodes, merged)
assert rep_beta[-1] == 0 and rep_alpha[-1] == exact_nodes[2]
assert rep_alpha[:-1] == merged_alpha and rep_beta[:-1] == merged_beta

# Hand-sized updates of the two-node chain with nodes -1 and 1.
pair_alpha, pair_beta = gragg_harrod([F(-1), F(1)], [F(1), F(1)])
print("Old chain, nodes -1,1 eV, weights 1,1 eV^2:")
print(" alpha (eV):", *pair_alpha, "| beta (eV^2):", *pair_beta)
for extra in (F(2), F(0)):
    steps = []
    tri_alpha, tri_beta = add_node(pair_alpha, pair_beta, extra, F(1), steps)
    assert (tri_alpha, tri_beta) == stieltjes([F(-1), F(1), extra], [F(1)] * 3)
    print(f"Add node {extra} eV, weight 1 eV^2:")
    for k, (rho, gam, sig, t, pi2) in enumerate(steps, 1):
        print(f" k={k}: rho={rho} eV^2, gamma={gam}, sigma={sig}, "
              f"t={t} eV, pi^2={pi2} eV^2")
    print(" new alpha (eV):", *tri_alpha, "| new beta (eV^2):", *tri_beta)
assert steps[1][2] == 0  # the zero-sine branch was really entered

# Every entry of the travelling row against the dense rotated matrix.
small_alpha, small_beta = gragg_harrod([-0.9, -0.4, 0.1, 0.35, 0.8, 1.3],
                                       [0.3, 0.7, 0.2, 0.5, 0.9, 0.4])
new_node, new_weight = 0.55, 0.6
steps, record = [], []
add_node(small_alpha, small_beta, new_node, new_weight, steps)
dense_update(small_alpha, small_beta, new_node, new_weight, record)
s_old, row_error = 0.0, 0.0
for k, (step, rec) in enumerate(zip(steps, record)):
    rho, gam, sig, t, pi2 = step
    c, s, diagonal, coupling, ahead = rec
    pi = -s * (small_alpha[k] - new_node) - s_old * np.sqrt(small_beta[k]) * c
    differences = [c * c - gam, s * s - sig, diagonal - t, diagonal + s * pi,
                   coupling - c * pi, pi * pi - pi2,
                   s * coupling + c * diagonal]
    if ahead is not None:
        differences.append(ahead + s * np.sqrt(small_beta[k + 1]))
    row_error = max(row_error, max(abs(d) for d in differences))
    s_old = s
assert row_error < 1e-12
print(f"Largest mismatch in travelling row, 6-site test: {row_error:.1e}")

# Model bath: equally spaced levels, asymmetric semi-elliptic coupling.
size, half_width, strength = 100, 1.0, 0.001
levels = -half_width + (2 * np.arange(size) + 1) * half_width / size
couplings = (strength * np.sqrt(1 - (levels / half_width) ** 2)
             * (1 + levels / (2 * half_width)))
with mp.workdps(120):
    mp_levels = [mp.mpf(float(v)) for v in levels]
    mp_couplings = [mp.mpf(float(v)) for v in couplings]
    ref_alpha, ref_beta = stieltjes(mp_levels, mp_couplings)
    gh_alpha, gh_beta = gragg_harrod(mp_levels, mp_couplings)
    assert max(abs(p - q) for p, q in zip(ref_alpha + ref_beta,
                                          gh_alpha + gh_beta)) < mp.mpf(10) ** -50
    reference = (np.array([float(v) for v in ref_alpha]),
                 np.array([float(mp.sqrt(v)) for v in ref_beta]))


def errors(alpha, beta):
    """Larger of the site-energy and hopping errors at each index, in eV."""
    return np.maximum(np.abs(np.array(alpha) - reference[0]),
                      np.abs(np.sqrt(np.array(beta)) - reference[1]))


level_list, coupling_list = levels.tolist(), couplings.tolist()
chain = gragg_harrod(level_list, coupling_list)
order = np.random.default_rng(7).permutation(size)
shuffled = gragg_harrod(levels[order].tolist(), couplings[order].tolist())
rotated = (np.array([levels[0]]), np.array([couplings[0]]))
for node, weight in zip(levels[1:], couplings[1:]):
    rotated = dense_update(*rotated, node, weight)
plain = stieltjes(level_list, coupling_list)
normal_alpha, normal_beta, normal_defect = orthonormal_stieltjes(
    levels, couplings, False)
full_alpha, full_beta, full_defect = orthonormal_stieltjes(
    levels, couplings, True)

err_chain, err_plain = errors(*chain), errors(*plain)
err_shuffled, err_rotated = errors(*shuffled), errors(*rotated)
err_normal = errors(normal_alpha, normal_beta)
err_full = errors(full_alpha, full_beta)
for err in (err_chain, err_shuffled, err_rotated, err_full):
    assert err.max() < 1e-10
assert err_plain.max() > 1e-3 and err_normal.max() > 1e-3
assert normal_defect > 0.1 and full_defect < 1e-12

print(f"Bath: {size} levels, half-width {half_width} eV, "
      f"strength {strength} eV^2")
print(f"Level spacing: {levels[1] - levels[0]:.3f} eV")
print(f"Impurity-chain coupling b_0: {np.sqrt(chain[1][0]):.8f} eV")
print("Chain from square-root-free updates:")
for k in (1, 2, 3, 50, 99):
    print(f" alpha_{k} = {chain[0][k - 1]:.8f} eV, "
          f"b_{k} = {np.sqrt(chain[1][k]):.8f} eV")
print(f" alpha_{size} = {chain[0][-1]:.8f} eV")
print("Errors against 120-digit reference, at array index k (from 0):")
for k in (20, 40, 60, 70, 80, 90, 99):
    print(f" k={k}: updates {err_chain[k]:.1e} eV, Stieltjes {err_plain[k]:.1e} eV")
print(f"First index with Stieltjes error > 1e-6 eV: "
      f"{int(np.argmax(err_plain > 1e-6))}")
print("Largest error over the whole chain (eV):")
for label, err in (("square-root-free updates", err_chain),
                   ("same, shuffled node order", err_shuffled),
                   ("explicit rotations", err_rotated),
                   ("monic Stieltjes", err_plain),
                   ("normalized Stieltjes", err_normal),
                   ("reorthogonalized Stieltjes", err_full)):
    print(f" {label}: {err.max():.1e}")
print(f"Orthogonality defect, normalized Stieltjes: {normal_defect:.1e}")
print(f"Orthogonality defect, reorthogonalized: {full_defect:.1e}")

# Return from the chain to the nodes and weights by diagonalization.
values, vectors = eigh_tridiagonal(np.array(chain[0]), np.sqrt(chain[1][1:]))
node_error = np.abs(values - levels).max()
weight_error = np.abs(chain[1][0] * vectors[0] ** 2 / couplings - 1).max()
assert node_error < 1e-12 and weight_error < 1e-9
bad_values = eigh_tridiagonal(np.array(plain[0]), np.sqrt(plain[1][1:]),
                              eigvals_only=True)
missed = np.abs(levels[:, None] - bad_values[None, :]).min(axis=1).max()
print(f"Recovered nodes, largest error: {node_error:.1e} eV")
print(f"Recovered weights, largest relative error: {weight_error:.1e}")
print(f"Stieltjes chain, worst node-to-eigenvalue distance: {missed:.1e} eV")

# Hybridization function: star sum against the chain resolvent.
energy = 0.1 + 0.05j
star = np.sum(couplings / (energy - levels))


def chain_hybridization(alpha, beta):
    hop = np.sqrt(np.array(beta[1:]))
    matrix = np.diag(alpha) + np.diag(hop, 1) + np.diag(hop, -1)
    unit = np.eye(size)[:, 0]
    return beta[0] * np.linalg.solve(energy * np.eye(size) - matrix, unit)[0]


difference = abs(chain_hybridization(*chain) - star)
bad_difference = abs(chain_hybridization(*plain) - star)
assert difference < 1e-12
print(f"Hybridization at {energy.real}+{energy.imag}i eV: "
      f"{star.real:.8f} {star.imag:+.8f}i eV")
print(f"Chain minus star: updates {difference:.1e} eV, "
      f"Stieltjes {bad_difference:.1e} eV")
print("all good")
```

Output:

```
Old chain, nodes -1,1 eV, weights 1,1 eV^2:
 alpha (eV): 0 0 | beta (eV^2): 2 1
Add node 2 eV, weight 1 eV^2:
 k=1: rho=3 eV^2, gamma=2/3, sigma=1/3, t=-2/3 eV, pi^2=4/3 eV^2
 k=2: rho=7/3 eV^2, gamma=3/7, sigma=4/7, t=-6/7 eV, pi^2=9/7 eV^2
 new alpha (eV): 2/3 4/21 8/7 | new beta (eV^2): 3 14/9 27/49
Add node 0 eV, weight 1 eV^2:
 k=1: rho=3 eV^2, gamma=2/3, sigma=1/3, t=0 eV, pi^2=0 eV^2
 k=2: rho=1 eV^2, gamma=1, sigma=0, t=0 eV, pi^2=1/3 eV^2
 new alpha (eV): 0 0 0 | new beta (eV^2): 3 2/3 1/3
Largest mismatch in travelling row, 6-site test: 2.8e-16
Bath: 100 levels, half-width 1.0 eV, strength 0.001 eV^2
Level spacing: 0.020 eV
Impurity-chain coupling b_0: 0.28029295 eV
Chain from square-root-free updates:
 alpha_1 = 0.12511441 eV, b_1 = 0.48432964 eV
 alpha_2 = 0.00842405 eV, b_2 = 0.49924382 eV
 alpha_3 = 0.00066766 eV, b_3 = 0.50040079 eV
 alpha_50 = -0.00138994 eV, b_50 = 0.43465798 eV
 alpha_99 = -0.00248751 eV, b_99 = 0.07075656 eV
 alpha_100 = -0.00250639 eV
Errors against 120-digit reference, at array index k (from 0):
 k=20: updates 2.8e-16 eV, Stieltjes 5.4e-16 eV
 k=40: updates 3.9e-16 eV, Stieltjes 4.0e-16 eV
 k=60: updates 1.6e-15 eV, Stieltjes 1.5e-15 eV
 k=70: updates 4.7e-16 eV, Stieltjes 5.0e-11 eV
 k=80: updates 6.4e-16 eV, Stieltjes 1.4e-02 eV
 k=90: updates 4.7e-16 eV, Stieltjes 3.1e-01 eV
 k=99: updates 2.1e-16 eV, Stieltjes 3.6e-01 eV
First index with Stieltjes error > 1e-6 eV: 76
Largest error over the whole chain (eV):
 square-root-free updates: 1.6e-15
 same, shuffled node order: 1.3e-15
 explicit rotations: 4.6e-15
 monic Stieltjes: 4.9e-01
 normalized Stieltjes: 5.8e-01
 reorthogonalized Stieltjes: 3.4e-16
Orthogonality defect, normalized Stieltjes: 3.4e-01
Orthogonality defect, reorthogonalized: 6.7e-16
Recovered nodes, largest error: 4.4e-16 eV
Recovered weights, largest relative error: 4.5e-14
Stieltjes chain, worst node-to-eigenvalue distance: 1.2e-02 eV
Hybridization at 0.1+0.05i eV: -0.01990310 -0.15569770i eV
Chain minus star: updates 3.8e-16 eV, Stieltjes 1.0e-06 eV
all good
```
